# Orbach Relaxation of Donor Spins Through Excited Valley-Orbit States in Silicon: test program

```python
"""Orbach relaxation of a shallow donor spin in silicon.

Result under test (leading order in n, for lam, z, hbar*gamma << kT << Delta):
  1/T1 = 2 gamma n sum_(+,-) lam^2 / [(hbar gamma)^2 + (z +- lam/2)^2 + 2 lam^2]
with n = 1/(exp(Delta/kT)-1), so that the activation energy is Delta.
  Delta : splitting between the A1 ground state and the T2 valley-orbit level
  gamma : zero-temperature decay rate of T2 to A1 by phonon emission
  lam   : spin-orbit constant in lam L.S within T2 (effective L = 1)
  z     : spin Zeeman splitting, the same in A1 and T2
The donor's nuclear spin is left out; it matters near zero field.
Energies are in meV, rates in 1/s, unless a name says otherwise.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid

MEV = const.e * 1e-3
K_B = const.k / MEV
HBAR = const.hbar / MEV
MU_B = const.physical_constants["Bohr magneton"][0] / MEV
rng = np.random.default_rng(4)

# ---------- example parameters (round, rough) ----------
v_opposite, v_adjacent = 1.5, 2.2
lam = 4e-3
lifetime = 20e-12
gamma = 1 / lifetime
width = HBAR * gamma
field = 0.35
zeeman = 2 * MU_B * field
temperatures = np.array([8.0, 10.0, 12.0, 14.0])


def bose(energy, temperature):
    return 1 / np.expm1(energy / (K_B * temperature))


def flip_sum(lam_, z_, width_):
    return sum(lam_**2 / (width_**2 + (z_ + s * lam_ / 2)**2 + 2 * lam_**2)
               for s in (1, -1))


def orbach_rate(delta, temperature, z_=zeeman):
    return 2 * gamma * bose(delta, temperature) * flip_sum(lam, z_, width)


# ---------- six-valley states, order +x,-x,+y,-y,+z,-z ----------
valleys = np.array([s * np.eye(3)[i] for i in range(3) for s in (1, -1)])


def valley_matrix(v1, v2):
    overlap = valleys @ valleys.T
    return np.where(overlap == -1, -v1, np.where(overlap == 0, -v2, 0.0))


def splittings(v1, v2):
    e = np.linalg.eigvalsh(valley_matrix(v1, v2))
    assert np.ptp(e[1:4]) < 1e-10 and np.ptp(e[4:6]) < 1e-10
    assert e[4] - e[3] > 0.1
    return e[1] - e[0], e[4] - e[0]


delta, delta_e = splittings(v_opposite, v_adjacent)
assert abs(delta - (2 * v_opposite + 4 * v_adjacent)) < 1e-10
assert abs(delta_e - 6 * v_adjacent) < 1e-10

# Strain, equal in opposite valleys, cannot join A1 to T2; a phonon
# that carries the electron from one valley to its opposite can.
vectors = np.linalg.eigh(valley_matrix(v_opposite, v_adjacent))[1]
strain = np.diag(np.repeat(rng.normal(size=3), 2))
hop = np.zeros((6, 6))
hop[0, 1] = 1
strain_t2 = np.linalg.norm(vectors[:, 0] @ strain @ vectors[:, 1:4])
strain_e = np.linalg.norm(vectors[:, 0] @ strain @ vectors[:, 4:6])
strain_e_t2 = np.linalg.norm(vectors[:, 4:6].T @ strain @ vectors[:, 1:4])
hop_t2 = np.linalg.norm(vectors[:, 0] @ hop @ vectors[:, 1:4])
assert strain_t2 < 1e-10 and strain_e_t2 < 1e-10
assert strain_e > 0.01 and hop_t2 > 0.1

# ---------- spin-orbit operator allowed by tetrahedral symmetry ----------
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24
seed = rng.normal(size=(3, 6, 6))
seed = seed - seed.transpose(0, 2, 1)
projected = np.zeros((3, 6, 6))
bath_seed = rng.normal(size=(3, 3))
bath = np.zeros((3, 3))
for rot in group:
    perm_matrix = (np.abs(valleys @ rot @ valleys.T - 1) < 1e-9).astype(float)
    axial = np.linalg.det(rot) * rot
    turned = perm_matrix @ seed @ perm_matrix.T
    projected += np.einsum("kl,lab->kab", axial, turned) / 24
    bath += rot @ bath_seed @ rot.T / 24
assert np.allclose(bath, np.eye(3) * np.trace(bath_seed) / 3)

basis = np.zeros((6, 6))                 # columns: A1, T2 (3), E (2)
basis[:, 0] = 1 / np.sqrt(6)
for i in range(3):
    basis[2 * i, 1 + i], basis[2 * i + 1, 1 + i] = np.sqrt([.5, .5]) * [1, -1]
basis[:, 4] = np.array([1, 1, -1, -1, 0, 0]) / 2
basis[:, 5] = np.array([1, 1, 1, 1, -2, -2]) / np.sqrt(12)
orbital = basis.T @ projected @ basis
levi = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    levi[i, j, k] = np.linalg.det(np.eye(3)[[i, j, k]])
scale_t2 = orbital[2, 1, 2]
assert abs(scale_t2) > 1e-3
assert np.allclose(orbital[:, 0, :], 0)            # A1 takes no part
assert np.allclose(orbital[:, 4:, 4:], 0)          # none within E
assert np.allclose(orbital[:, 1:4, 1:4], scale_t2 * levi)
excited = np.zeros((3, 5, 5))
excited[:, :3, :3] = levi
mix = orbital[:, 1:4, 4:]
assert np.abs(mix).max() > 1e-3                    # E-T2 mixing is allowed
mix = mix / np.abs(mix).max()
excited[:, :3, 3:] = mix
excited[:, 3:, :3] = -mix.transpose(0, 2, 1)
ang = -1j * excited
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
L = ang[:, :3, :3]
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])


# ---------- flip probability from unitary evolution with phonons ----------
def flip_with_phonons(lam_, z_, modes=800, band=60.0, time=20.0):
    """Start in T2 (m=0, up); energies in units of hbar*gamma."""
    detuning = np.linspace(-band, band, modes)
    g = np.sqrt((detuning[1] - detuning[0]) / (2 * np.pi))
    h = np.diag(np.concatenate(([z_ / 2, -z_ / 2 - lam_ / 2],
                                z_ / 2 + detuning, -z_ / 2 + detuning)))
    h[0, 1] = h[1, 0] = lam_ / np.sqrt(2)
    h[0, 2:2 + modes] = h[2:2 + modes, 0] = g
    h[1, 2 + modes:] = h[2 + modes:, 1] = g
    e, u = np.linalg.eigh(h)
    psi = u @ (np.exp(-1j * e * time) * u[0])
    return np.sum(np.abs(psi[2 + modes:])**2)


lam_test, z_test = 1.5, 1.2
flip_numeric = flip_with_phonons(lam_test, z_test)
flip_formula = lam_test**2 / (1 + (z_test + lam_test / 2)**2 + 2 * lam_test**2)
assert abs(flip_numeric / flip_formula - 1) < 0.02   # finite phonon band


# ---------- slow eigenvalue of the full master equation ----------
def master_rate(lam_, z_, n):
    """Longitudinal decay rate in units of gamma; A1 and T2 with spin."""
    h = z_ * np.kron(np.eye(4), spin[2]).astype(complex)
    for k in range(3):
        big = np.zeros((4, 4), complex)
        big[1:, 1:] = L[k]
        h += lam_ * np.kron(big, spin[k])
    one = np.eye(8)
    liou = -1j * (np.kron(h, one) - np.kron(one, h.T))
    for i in range(1, 4):
        down = np.zeros((4, 4))
        down[0, i] = 1
        for jump in (np.sqrt(n + 1) * np.kron(down, np.eye(2)),
                     np.sqrt(n) * np.kron(down.T, np.eye(2))):
            jj = jump.T @ jump
            liou += np.kron(jump, jump)
            liou -= (np.kron(jj, one) + np.kron(one, jj.T)) / 2
    values = np.linalg.eigvals(liou)
    real = values[np.abs(values.imag) < 1e-7].real
    return np.sort(np.abs(real))[1]


worst_master = 0.0
for lam_, z_ in ((lam / width, zeeman / width), (1.5, 1.2), (0.7, 3.0),
                 (-1.5, 1.2), (50.0, 0.0)):
    for n in (1e-5, 1e-3):
        ratio = master_rate(lam_, z_, n) / (2 * n * flip_sum(lam_, z_, 1.0))
        assert abs(ratio - 1) < 10 * n + 1e-5        # neglected order in n
        if n == 1e-5:
            worst_master = max(worst_master, abs(ratio - 1))
resolved = master_rate(50.0, 0.0, 1e-5) / 1e-5
assert abs(resolved - 16 / 9) < 2e-3


# ---------- spin-flip scattering of the whole thermal spectrum ----------
def scattering_rate(temperature, d_t2, d_e, with_e=False, g_orbital=0.0):
    """Returns 1/T1 and its part from phonons over 1 meV off resonance."""
    size = 5 if with_e else 3
    levels = np.array([d_t2] * 3 + [d_e] * 2)[:size]
    widths = np.array([width] * 3 + [5 * width] * 2)[:size]
    h = np.kron(np.diag(levels), np.eye(2)).astype(complex)
    h += zeeman * np.kron(np.eye(size), spin[2])
    for k in range(3):
        h += lam * np.kron(ang[k, :size, :size], spin[k])
    orbital_z = np.zeros((size, size), complex)
    orbital_z[:3, :3] = L[2]
    h += g_orbital * MU_B * field * np.kron(orbital_z, np.eye(2))
    h -= 0.5j * np.kron(np.diag(widths), np.eye(2))
    low, high = 1.001 * zeeman, 25.0
    u = np.linspace(np.arcsinh((low - d_t2) / width),
                    np.arcsinh((high - d_t2) / width), 5001)
    e_in = d_t2 + width * np.sinh(u)
    total = far = 0.0
    for s_in, s_out, sign in ((0, 1, 1), (1, 0, -1)):
        e_out = e_in + sign * zeeman
        energy = e_in + sign * zeeman / 2
        green = np.linalg.inv(energy[:, None, None] * np.eye(2 * size) - h)
        block = np.abs(green[:, s_out::2, s_in::2])**2
        strength = np.einsum("j,eji,i->e", widths, block, widths)
        strength *= (e_in * e_out / d_t2**2)**3      # phonon spectral density
        strength *= bose(e_in, temperature) * (bose(e_out, temperature) + 1)
        strength /= 2 * np.pi * HBAR
        total += trapezoid(strength, e_in)
        far += trapezoid(np.where(abs(e_in - d_t2) > 1, strength, 0), e_in)
    return total, far


def activation(rates):
    return -np.polyfit(1 / (K_B * temperatures), np.log(rates), 1)[0]


formula_rates = orbach_rate(delta, temperatures)
scattered = np.array([scattering_rate(t, delta, delta_e) for t in temperatures])
assert np.all(np.abs(scattered[:, 0] / formula_rates - 1) < 0.01)
fitted = activation(scattered[:, 0])
assert abs(fitted / delta - 1) < 0.005

# Control: move T2 but hold the A1-E splitting; include E in both cases.
delta_c, delta_e_c = splittings(0.5, v_adjacent)
assert abs(delta_e_c - delta_e) < 1e-10
fit_with_e = activation([scattering_rate(t, delta, delta_e, True)[0]
                         for t in temperatures])
fit_control = activation([scattering_rate(t, delta_c, delta_e_c, True)[0]
                          for t in temperatures])
assert abs(fit_with_e / delta - 1) < 0.02
assert abs(fit_control / delta_c - 1) < 0.02

# ---------- sizes of neglected effects ----------
rate_10 = scattering_rate(10.0, delta, delta_e)[0]
change_e = scattering_rate(10.0, delta, delta_e, True)[0] / rate_10 - 1
change_l = scattering_rate(10.0, delta, delta_e, False, 0.1)[0] / rate_10 - 1
far_share = scattered[0, 1] / scattered[0, 0]
assert abs(change_e) < 0.2 and far_share < 0.05

# Valley repopulation by strain, order of size, at the coldest point, for
# a field tilted from the cubic axes. Along a cubic axis, as in the rest of
# this program, both rates vanish. The Raman estimate uses the coupling to
# uniform strain; its phonons have wavelengths comparable with the donor's
# size, and a donor form factor would lower it by well over a factor of ten.
xi_u, g_valley, density, speed = 9e3, 1e-3, 2330.0, 5400.0
t_cold = temperatures[0]
coupling = g_valley * MU_B * field * MEV
omega_z = zeeman / HBAR
direct = ((coupling * xi_u / delta_e)**2 * omega_z**3
          * (2 * bose(zeeman, t_cold) + 1)
          / (2 * np.pi * const.hbar * density * speed**5))
omega = np.linspace(1e-3, 40, 4000) * K_B * t_cold / HBAR
strain_power = const.hbar * omega**3 / (4 * np.pi**2 * density * speed**5)
occupation = bose(HBAR * omega, t_cold)
raman = (2 * np.pi * (coupling / const.hbar)**2 * (xi_u / delta_e)**4
         * trapezoid(strain_power**2 * occupation * (occupation + 1), omega))

# Exchange with thermally freed electrons, at the warmest point.
t_warm, donors, binding, radius = temperatures[-1], 1e21, 45.0, 2e-9
n_c = 2 * (1.08 * const.m_e * const.k * t_warm
           / (2 * np.pi * const.hbar**2))**1.5
k_ion = n_c / 2 * np.exp(-binding / (K_B * t_warm))
free = 2 * k_ion * donors / (k_ion + np.sqrt(k_ion**2 + 4 * k_ion * donors))
velocity = np.sqrt(3 * const.k * t_warm / (0.26 * const.m_e))
exchange = free * velocity * np.pi * radius**2

# ---------- printed numbers ----------
print(f"Opposite-valley coupling v1: {v_opposite:.1f} meV")
print(f"Adjacent-valley coupling v2: {v_adjacent:.1f} meV")
print(f"A1-T2 splitting Delta: {delta:.2f} meV = {delta / K_B:.1f} K")
print(f"A1-E splitting: {delta_e:.2f} meV")
print(f"Spin-orbit constant lambda: {lam * 1e3:.1f} ueV")
print(f"T2 spin-orbit splitting 3 lambda/2: {1.5 * lam * 1e3:.1f} ueV")
print(f"T2 lifetime: {lifetime * 1e12:.0f} ps; gamma: {gamma:.2e} 1/s")
print(f"Level width hbar gamma: {width * 1e3:.1f} ueV")
print(f"Field: {field:.2f} T; Zeeman splitting z: {zeeman * 1e3:.1f} ueV")
print(f"kT at 10 K: {K_B * 10 * 1e3:.0f} ueV")
print(f"Sum of the two flip fractions: {flip_sum(lam, zeeman, width):.5f}")
print(f"Prefactor of n in 1/T1: "
      f"{2 * gamma * flip_sum(lam, zeeman, width):.3e} 1/s")
for t, f, s in zip(temperatures, formula_rates, scattered[:, 0]):
    print(f"T={t:.0f} K: n={bose(delta, t):.3e}, 1/T1 formula={f:.3e} 1/s, "
          f"scattering={s:.3e} 1/s, T1={1e3 / f:.3g} ms")
print(f"Activation energy fitted to scattering rates: {fitted:.3f} meV")
print(f"Same with E states included: {fit_with_e:.3f} meV")
print(f"Control Delta: {delta_c:.2f} meV, A1-E: {delta_e_c:.2f} meV, "
      f"fitted: {fit_control:.3f} meV")
for b in (0.0, 0.35, 1.0):
    print(f"1/T1 at 10 K and {b:.2f} T: "
          f"{orbach_rate(delta, 10.0, 2 * MU_B * b):.3e} 1/s")
print(f"Flip test (lambda={lam_test}, z={z_test} in hbar gamma): "
      f"phonons {flip_numeric:.4f}, formula {flip_formula:.4f}")
print(f"Largest master-equation deviation at n=1e-5: {worst_master:.1e}")
print(f"Resolved limit, 1/(T1 gamma n): {resolved:.4f} (16/9={16 / 9:.4f})")
print(f"Rate change from E states (width 5 hbar gamma), 10 K: "
      f"{100 * change_e:.2f} %")
print(f"Rate change from T2 orbital g-factor 0.1, 10 K: "
      f"{100 * change_l:.2f} %")
print(f"Share of phonons over 1 meV off resonance, 8 K: {far_share:.1e}")
print(f"Inputs: Xi_u={xi_u / 1e3:.0f} eV, valley g shift={g_valley:.0e}, "
      f"density={density:.0f} kg/m3, speed={speed:.0f} m/s")
print(f"Direct rate by valley repopulation, tilted field, 8 K, rough: {direct:.0e} 1/s")
print(f"Raman rate by valley repopulation, tilted field, no form factor, 8 K, rough: {raman:.0e} 1/s")
print(f"Inputs: donors={donors * 1e-6:.0e} cm^-3, binding={binding:.0f} meV, "
      f"exchange radius={radius * 1e9:.0f} nm")
print(f"Freed electrons at 14 K: {free * 1e-6:.1e} cm^-3")
print(f"Exchange rate with freed electrons, 14 K, rough: {exchange:.0e} 1/s")
print("verified")
```

Printed output:

```
Opposite-valley coupling v1: 1.5 meV
Adjacent-valley coupling v2: 2.2 meV
A1-T2 splitting Delta: 11.80 meV = 136.9 K
A1-E splitting: 13.20 meV
Spin-orbit constant lambda: 4.0 ueV
T2 spin-orbit splitting 3 lambda/2: 6.0 ueV
T2 lifetime: 20 ps; gamma: 5.00e+10 1/s
Level width hbar gamma: 32.9 ueV
Field: 0.35 T; Zeeman splitting z: 40.5 ueV
kT at 10 K: 862 ueV
Sum of the two flip fractions: 0.01163
Prefactor of n in 1/T1: 1.163e+09 1/s
T=8 K: n=3.684e-08, 1/T1 formula=4.285e+01 1/s, scattering=4.292e+01 1/s, T1=23.3 ms
T=10 K: n=1.130e-06, 1/T1 formula=1.314e+03 1/s, scattering=1.316e+03 1/s, T1=0.761 ms
T=12 K: n=1.107e-05, 1/T1 formula=1.288e+04 1/s, scattering=1.289e+04 1/s, T1=0.0777 ms
T=14 K: n=5.652e-05, 1/T1 formula=6.574e+04 1/s, scattering=6.577e+04 1/s, T1=0.0152 ms
Activation energy fitted to scattering rates: 11.798 meV
Same with E states included: 11.799 meV
Control Delta: 9.80 meV, A1-E: 13.20 meV, fitted: 9.799 meV
1/T1 at 10 K and 0.00 T: 3.231e+03 1/s
1/T1 at 10 K and 0.35 T: 1.314e+03 1/s
1/T1 at 10 K and 1.00 T: 2.493e+02 1/s
Flip test (lambda=1.5, z=1.2 in hbar gamma): phonons 0.2438, formula 0.2419
Largest master-equation deviation at n=1e-5: 3.7e-05
Resolved limit, 1/(T1 gamma n): 1.7774 (16/9=1.7778)
Rate change from E states (width 5 hbar gamma), 10 K: 0.24 %
Rate change from T2 orbital g-factor 0.1, 10 K: 6.16 %
Share of phonons over 1 meV off resonance, 8 K: 1.2e-05
Inputs: Xi_u=9 eV, valley g shift=1e-03, density=2330 kg/m3, speed=5400 m/s
Direct rate by valley repopulation, tilted field, 8 K, rough: 5e-03 1/s
Raman rate by valley repopulation, tilted field, no form factor, 8 K, rough: 8e-02 1/s
Inputs: donors=1e+15 cm^-3, binding=45 meV, exchange radius=2 nm
Freed electrons at 14 K: 9.5e+07 cm^-3
Exchange rate with freed electrons, 14 K, rough: 6e+01 1/s
verified
```
